# The Luttinger parameter kappa from the Dresselhaus-Kip-Kittel sums

## Is $\kappa$ an independent parameter?

A calculation of holes in a magnetic field needs four Luttinger parameters. Three of them, $\gamma_1,\gamma_2,\gamma_3$, follow from the valence-band masses. The fourth, $\kappa$, sets the Zeeman splitting and leaves no trace in the zero-field masses. One must therefore decide whether to fit $\kappa$ separately or to fix it by

$$\kappa=\gamma_3+\tfrac23\gamma_2-\tfrac13\gamma_1-\tfrac23 . \tag{1}$$

Equation (1) neglects remote states of symmetry $\Gamma_{25}$ and spin-orbit coupling in the remote states. The derivation below first keeps the $\Gamma_{25}$ states, so that the error from omitting them is known, and then asks what the remote spin-orbit coupling does.

## Eliminating the remote states

Let the valence top at $\mathbf k=0$ be a threefold orbital level with energy $E_0$ and states $X,Y,Z$: $\Gamma_{25}'$ in diamond, $\Gamma_{15}$ in zinc blende. For now spin-orbit coupling acts within this level alone. The electron has charge $-e$, and $\boldsymbol\pi=\mathbf p+e\mathbf A$ acts on the envelope functions $f$. Expanding the wave function in the zone-centre Bloch functions gives

$$\Big(E_n+\frac{\pi^2}{2m}\Big)f_n+\frac1m\sum_{n'}\mathbf p_{nn'}\cdot\boldsymbol\pi f_{n'}=Ef_n . \tag{2}$$

Momentum has no matrix elements within the valence triplet. In diamond parity forbids them. In zinc blende the crystal symmetry allows only a coupling symmetric in the two states, whereas momentum between real functions is antisymmetric.

For a remote state $n$, to lowest order, (2) gives $f_n=\sum_j\mathbf p_{nj}\cdot\boldsymbol\pi f_j/[m(E_0-E_n)]$. Inserting this in the valence equations, with energy measured from $E_0$, yields

$$H_{ij}=\frac1{2m}\Big[\pi^2\delta_{ij}+\sum_{ab}D^{ab}_{ij}\pi_a\pi_b\Big],\quad
D^{ab}_{ij}=\frac2m\sum_n\frac{\langle i|p_a|n\rangle\langle n|p_b|j\rangle}{E_0-E_n}. \tag{3}$$

The order of $\pi_a$ and $\pi_b$ must be kept, because it carries the orbital magnetic moment. Equation (3) is second order in $\boldsymbol\pi$ and requires magnetic and kinetic energies small compared with the gaps to the remote levels.

## Four sums

A vector acting on the triplet reaches four kinds of state. In diamond labels they are $\Gamma_2'$, $\Gamma_{12}'$, $\Gamma_{15}$ and $\Gamma_{25}$; in zinc blende the first two are called $\Gamma_1$ and $\Gamma_{12}$. Apart from a strength for each level, and a common phase that cancels in (3), the matrix elements $\langle i|p_a|n\rangle$ are:

- $\Gamma_2'$: $\delta_{ai}$.
- $\Gamma_{12}'$: $\delta_{ai}e_{\nu i}$, with $\mathbf e_1=(2,-1,-1)/\sqrt6$ and $\mathbf e_2=(0,1,-1)/\sqrt2$, so that $\sum_\nu e_{\nu i}e_{\nu j}=\delta_{ij}-\tfrac13$.
- $\Gamma_{15}$: $|\epsilon_{ain}|$, symmetric in $i$ and $n$.
- $\Gamma_{25}$: $\epsilon_{ain}$, antisymmetric in $i$ and $n$.

Collecting strengths and denominators into four numbers gives

$$D^{ab}_{ij}=\delta_{ai}\delta_{bj}\big[F+G(3\delta_{ij}-1)\big]+\sum_n\big[H_1|\epsilon_{ain}||\epsilon_{bjn}|+H_2\,\epsilon_{ain}\epsilon_{bjn}\big]. \tag{4}$$

These are the Dresselhaus-Kip-Kittel sums in units of $\hbar^2/2m$. A remote level above the valence top contributes negatively to its sum. The elements needed are

$$\begin{aligned}
L&=D^{xx}_{XX}=F+2G, & M&=D^{yy}_{XX}=H_1+H_2,\\
N_+&=D^{xy}_{XY}=F-G, & N_-&=D^{yx}_{XY}=H_1-H_2 .
\end{aligned}\tag{5}$$

The sign of $H_2$ in $N_-$ comes from $\epsilon_{yxz}\epsilon_{xyz}=-1$. It is this sign that distinguishes the two kinds of triplet.

## The masses

Write $\{AB\}=(AB+BA)/2$ and $N=N_++N_-$. Let $\mathbf I$ be the angular momentum of the triplet in units of $\hbar$, with $(I_a)_{bc}=-i\epsilon_{abc}$. Then $I_a^2=1-|a\rangle\langle a|$, and $2\{I_aI_b\}=-(|a\rangle\langle b|+|b\rangle\langle a|)$ for $a\ne b$. The part of (3) symmetric in the components of $\boldsymbol\pi$ is therefore

$$H_s=\frac1{2m}\Big[\sum_a\pi_a^2\big(1+L-(L-M)I_a^2\big)-2N\sum_{a<b}\{\pi_a\pi_b\}\{I_aI_b\}\Big]. \tag{6}$$

Spin-orbit coupling separates the level $J=3/2$, where $\mathbf J=\mathbf I+\mathbf S$, from the split-off level $J=1/2$. The upper level can be treated alone when magnetic and kinetic energies are also small compared with this splitting. Within it $I_a^2\to J_a^2/3+1/4$: the state with $J_a=3/2$ has $I_a^2=1$, and the state with $J_a=1/2$ has mean $I_a^2=1/3$, both as required. By rotational symmetry the same factor gives $\{I_aI_b\}\to\{J_aJ_b\}/3$.

The Luttinger Hamiltonian for electron energy, with hole masses counted positive, is

$$\begin{aligned}
H=-\frac1{2m}\Big[&\big(\gamma_1+\tfrac52\gamma_2\big)\pi^2-2\gamma_2\sum_a\pi_a^2J_a^2\\
&-4\gamma_3\sum_{a<b}\{\pi_a\pi_b\}\{J_aJ_b\}\Big]-2\kappa\mu_B\mathbf B\cdot\mathbf J .
\end{aligned}\tag{7}$$

The coefficient of $\pi_a^2J_a^2$ gives $2\gamma_2=-(L-M)/3$. The constant multiplying $\pi_a^2$ gives $-(\gamma_1+\tfrac52\gamma_2)=1+L-(L-M)/4$. The cross term gives $4\gamma_3=-2N/3$. Hence

$$\gamma_1=-1-\frac{L+2M}3,\quad \gamma_2=-\frac{L-M}6,\quad \gamma_3=-\frac{N_++N_-}6 . \tag{8}$$

## The magnetic moment

Take $\mathbf B$ along $z$. The off-diagonal element of (3) contains

$$N_+\pi_x\pi_y+N_-\pi_y\pi_x=N\{\pi_x\pi_y\}+\tfrac12(N_+-N_-)[\pi_x,\pi_y]. \tag{9}$$

The commutator is $e[p_x,A_y]+e[A_x,p_y]=-i\hbar e(\partial_xA_y-\partial_yA_x)=-i\hbar eB$. With the factor $1/2m$ from (3) and $\mu_B=e\hbar/2m$, the last term of (9) becomes $-i(\mu_BB/2)(N_+-N_-)$. Since $(I_z)_{XY}=-i$, this is an orbital Zeeman energy. Adding that of the free spin, with $g=2$,

$$H_Z=\frac{\mu_BB}2(N_+-N_-)I_z+2\mu_BB\,S_z . \tag{10}$$

Within $J=3/2$, $\mathbf I\to\tfrac23\mathbf J$ and $\mathbf S\to\tfrac13\mathbf J$. Setting the result equal to $-2\kappa\mu_BBJ_z$ gives

$$\kappa=-\frac13-\frac{N_+-N_-}6 . \tag{11}$$

The masses thus depend on the sum of $N_+$ and $N_-$, and the moment on their difference. Subtracting $\gamma_3$ in (8) from (11) removes $N_+$:

$$\kappa-\gamma_3=-\tfrac13+\tfrac13N_-=-\tfrac13+\tfrac13(H_1-H_2). \tag{12}$$

A second combination, $\gamma_1-2\gamma_2=-1-M$, supplies $H_1+H_2=M=-1-\gamma_1+2\gamma_2$. Since $H_1-H_2=M-2H_2$, equation (12) becomes

$$\kappa=\gamma_3+\tfrac23\gamma_2-\tfrac13\gamma_1-\tfrac23-\tfrac23H_2 . \tag{13}$$

With $H_2=0$ this is (1). Four unknown sums have become three, so three masses suffice. If the $\Gamma_{25}$ states that contribute lie above the valence top, $H_2<0$ and (1) gives too small a $\kappa$.

## Two limits

When the $\Gamma_2'$ level is close above the valence top, $F$ is large and negative and dominates. Then (8) and (11) give $\gamma_1\approx-F/3$ and $\gamma_2\approx\gamma_3\approx\kappa\approx-F/6$. Equation (1) agrees at this order: $(1+\tfrac23-\tfrac23)(-F/6)=-F/6$.

The opposite limit is an isolated atomic $p$ shell, which cannot disperse. An isotropic oscillator of frequency $\omega$ shows it explicitly. For one coordinate $|\langle0|p|1\rangle|^2=m\hbar\omega/2$ and $|\langle2|p|1\rangle|^2=m\hbar\omega$. A downward step therefore contributes $+1$ to $L$ and an upward step $-2$, so $L=-1$. For $M$ the transverse coordinate is raised from its ground state, so $M=-1$. The path through the ground state gives $N_+=1$, and the path with both coordinates excited gives $N_-=-1$.

All three gammas vanish, while (11) gives $\kappa=-\tfrac13-\tfrac26=-\tfrac23$. The Zeeman energy is $+\tfrac43\mu_BBJ_z$, with the Landé factor of a $p_{3/2}$ electron. From (5), $H_2=(M-N_-)/2=0$, and (1) also returns $-\tfrac23$. Its constant is thus the moment of the undispersed atomic shell.

## Why $H_2$ is small

About an atomic site $\Gamma_{25}$ is an axial-vector representation of the tetrahedral group. Counting characters shows that it is absent from atomic $s$, $p$ and $d$ shells and occurs once in an $f$ shell. Among plane waves it is absent from the shells $000$, $111$ and $200$, and first appears in $220$. Momentum is diagonal in plane waves, so the valence states reach a $\Gamma_{25}$ state only through their own components in the $220$ and higher shells. As remote states, atomic $d$ states, including core $d$ states, do not contribute to $H_2$. A $d$ admixture in the valence states can contribute, because momentum takes it partly into $\Gamma_{25}$ states; the admixture of core $d$ states is not included in the calculation below. The energy denominators reduce $H_2$ further: in the three crystals below, the lowest $\Gamma_{25}$ level lies 26 to 27 eV above the valence top, the lowest remote $\Gamma_{15}$ level only 3.4 to 4.4 eV.

## Test on three crystals

The sums were computed with the local empirical pseudopotential method and Cohen-Bergstresser form factors. In rydberg, the symmetric factors at $|\mathbf G|^2=3,8,11$, in units of $(2\pi/a)^2$, are $-0.21,0.04,0.08$ for silicon and $-0.23,0.01,0.06$ for both germanium and GaAs. GaAs also has antisymmetric factors $0.07,0.05,0.01$ at $3,4,11$. The lattice constants $a$ are 5.43, 5.66 and 5.64 Å, and 229 plane waves are used. Spin-orbit coupling is absent at this stage.

| | GaAs | Ge | Si |
|---|---:|---:|---:|
| $F$ | −12.74 | −16.41 | −5.53 |
| $G$ | −0.84 | −0.90 | −0.88 |
| $H_1$ | −3.19 | −3.96 | −4.52 |
| $H_2$ | −0.029 | −0.040 | −0.040 |
| $\gamma_1$ | 5.950 | 7.734 | 4.471 |
| $\gamma_2$ | 1.864 | 2.368 | 0.456 |
| $\gamma_3$ | 2.511 | 3.238 | 1.521 |
| $\kappa$ from (11) | 1.124 | 1.599 | −0.305 |
| $\kappa$ from (1) | 1.104 | 1.572 | −0.332 |

The gammas in the table come from finite-difference curvatures of the bands along $[100]$ and $[111]$, not from the sums; the two routes agree within $2\times10^{-4}$. For GaAs, (1) reads $2.511+1.243-1.983-0.667=1.104$. The missing $0.0195$ is $-\tfrac23H_2=\tfrac23\times0.0292$. In silicon the error, $0.026$, is about 9% of $|\kappa|$, because the larger terms in (1) nearly cancel. Reducing the cutoff from 35 to 24 in $|\mathbf G|^2$ changes $\kappa$ by less than $0.001$.

The elimination itself was tested in a field. The many-band Hamiltonian, with noncommuting $\boldsymbol\pi$ and 28 remote orbitals, was diagonalized at $k_z=0$ with six oscillator levels for each valence state. The free-electron cyclotron energy $\hbar\omega_c$ was $10^{-9}$ hartree (a field of about 0.24 mT, so this tests only the weak-field limit) and the valence spin-orbit splitting was set to $0.02$ hartree. Its levels agree with those of (7), taken in the same six oscillator levels and with parameters from the same 28 orbitals, to within $1.4\times10^{-4}\hbar\omega_c$ in all three crystals.

In these crystals $H_2$ is small: omitting it changes $\kappa$ by at most $0.027$ and so moves the levels by at most about $0.04\hbar\omega_c$. A model with $\Gamma_2'$, $\Gamma_{12}'$, $\Gamma_{15}$ and $\Gamma_{25}$ levels at 0.10, 0.30, 0.15 and 0.20 hartree above the valence top was therefore given the sums $-7.200,-0.556,-3.333,-1.600$. Equation (13) gives $\kappa=0.485$, and (1) gives $-0.581$. In the same field calculation the former reproduces the levels to $2\times10^{-5}\hbar\omega_c$; the latter misses by up to $1.54\hbar\omega_c$.

## Spin-orbit coupling in the remote states

The remote $\Gamma_{15}$ level is itself split. This adds a cubic Zeeman term, $-2\mu_BBqJ_z^3$, and changes what (1) describes.

For a split $\Gamma_{15}$ triplet, the inverse energy denominator has two eigenvalues and can be written $g_0+g_1\mathbf I\cdot\mathbf S$. The $g_0$ part only changes $H_1$, so it respects (13). With $(A_a)_{in}=|\epsilon_{ain}|$, the other part adds to $D^{ab}$ a multiple $g$ of $A_a(\mathbf I\cdot\mathbf S)A_b$. Direct multiplication gives

$$\begin{aligned}
A_x(\mathbf I\cdot\mathbf S)A_x&=-I_xS_x,\\
A_x(\mathbf I\cdot\mathbf S)A_y&=-i|Y\rangle\langle Z|S_y-i|Z\rangle\langle X|S_x+i|Z\rangle\langle Z|S_z .
\end{aligned}\tag{14}$$

Adding the Hermitian conjugate of the second line gives $I_xS_y+I_yS_x$. In $J=3/2$, $I_xS_x\to\tfrac16+\tfrac13(J_x^2-\tfrac54)$, and correspondingly $I_xS_y+I_yS_x\to\tfrac23\{J_xJ_y\}$. Comparison with (7) yields

$$\delta\gamma_1=\tfrac g6,\quad\delta\gamma_2=-\tfrac g6,\quad\delta\gamma_3=\tfrac g6,\quad
\delta\gamma_3+\tfrac23\delta\gamma_2-\tfrac13\delta\gamma_1=0 . \tag{15}$$

The right side of (1) is unchanged. Now consider the heavy-hole states $J_z=\pm3/2$, which contain $X$ and $Y$ but no $Z$. Every term in the second line of (14) contains $Z$, so it adds nothing to their Zeeman energy. For $J_z=3/2$ that energy is $-2\mu_BB(\tfrac32\kappa+\tfrac{27}8q)=-3\mu_BB(\kappa+\tfrac94q)$. Therefore

$$\kappa+\tfrac94q=\gamma_3+\tfrac23\gamma_2-\tfrac13\gamma_1-\tfrac23-\tfrac23H_2 . \tag{16}$$

This holds at second order when spin-orbit coupling acts within the valence and remote $\Gamma_{15}$ levels. Coupling between those levels, or within $\Gamma_{25}$, is not covered.

Rough splittings of the valence and lowest conduction $\Gamma_{15}$ levels show the size: 0.3 and 0.2 eV for GaAs and germanium, 0.04 eV for both levels in silicon. In GaAs the calculation gives $\kappa=1.197$ and $q=0.034$, while (1), with the new gammas, gives $1.253$. Thus (1) is now 0.056 too high for $\kappa$. But $\kappa+\tfrac94q=1.273$ exceeds (1) by $0.020$, which is the $\Gamma_{25}$ correction again.

In germanium $\kappa=1.698$, $q=0.055$ and (1) gives $1.793$, which is 0.096 too high. In silicon $\kappa$ and (1) are both $-0.332$: the two corrections, each near $0.026$, cancel for these inputs. In GaAs and germanium the remote spin-orbit correction to (1), $-\tfrac94q$, is larger than the $\Gamma_{25}$ correction and opposite in sign.

## Real materials

The pseudopotential gammas of germanium are far from the measured ones: $\gamma_1$ is near 8, whereas the rough measured value is 13. Part of this comes from the direct gap, 1.22 eV in the model against about 0.9 eV: setting the $\Gamma_2'$ denominator to 0.89 eV raises $\gamma_1$ from 7.7 to 9.8. The method also omits nonlocal potentials, core $d$ states and an explicit many-body treatment, whose effects are not sized here. The calculation tests relations between parameters, not their measured values. For a device estimate, measured masses should enter (1).

With rough measured gammas $7.0,2.1,2.9$ for GaAs,

$$\kappa=2.9+1.4-2.33-0.67=1.30\pm0.10 , \tag{17}$$

where the range is the largest effect of rounding the inputs. The rough measured $\kappa$ is 1.2. For germanium, $13,4.2,5.7$ gives $3.50\pm0.25$, beside a rough measured 3.4. For silicon, $4.3,0.34,1.4$ gives $-0.47\pm0.07$; no measured $\kappa$ is used here for comparison.

For a field along a cube axis, the pure Zeeman separation of the heavy-hole pair is $6(\kappa+\tfrac94q)\mu_BB$. By (16), the right side of (1) estimates just this combination, apart from the small $H_2$ term. With the values above, the separation at 10 T is 4.5 meV in GaAs, 12.2 meV in germanium and $-1.6$ meV in silicon, where the negative sign means reversed order. The thermal energy at 4 K is 0.34 meV. In GaAs the rounding range corresponds to about 0.35 meV, the computed $\Gamma_{25}$ correction to about 0.07 meV. Zeeman mixing with the split-off level leaves the heavy-hole pair unshifted and moves the light-hole states by at most 0.05 meV in these three cases.

These separations omit orbital quantization and the kinetic mixing with the split-off level that comes with it. That mixing is larger than the Zeeman mixing. At 10 T, with the rough gammas, including the split-off level moves the four highest Landau levels by up to 0.08 meV in GaAs, 0.23 meV in germanium and 0.24 meV in silicon. Relative to the Zeeman mixing the effect is largest in silicon, where the split-off level is only about 0.04 eV away. In a quantum well or dot, confinement also mixes heavy and light holes through the kinetic terms of (7), and strain can mix them through further terms absent from (7). Neither effect is sized here. Equation (1) supplies a parameter for that calculation, not the final $g$ factor. For the three crystals treated here it is a reasonable choice when an error of 0.1 to 0.15 in $\kappa$, beyond that passed on by the gammas, is acceptable. The upper figure is for germanium: its rough measured gammas imply $M=-1-\gamma_1+2\gamma_2=-5.6$, larger in size than the pseudopotential value, and a $\Gamma_{15}$ strength scaled to it gives $q\approx0.07$ and $\tfrac94q\approx0.165$. A larger spin-orbit splitting of the remote $\Gamma_{15}$ level raises $q$, and the error can then be larger. If $q$ is kept explicitly, (16) shows that the masses fix $\kappa+\tfrac94q$ apart from the small $H_2$ term, so within this model $\tfrac94q$ is subtracted to obtain $\kappa$. The smallness of $H_2$ was computed only with local pseudopotentials, and the subtraction need not improve agreement with experiment: the commonly quoted germanium values $13.38,4.24,5.69$, $\kappa=3.41$, $q=0.06$ give 3.39 from (1) and 3.26 after the subtraction. The full values are in the numerical output.

## Values computed for the example and the checks

```
Gamma25 count in atomic s,p,d,f: [0, 0, 0, 1]
Gamma25 count in shells 000,111,200,220: [0, 0, 0, 1]
isolated p shell: kappa = -0.6667, max|gamma| = 7e-17
Model: F,G,H1,H2 = -7.200 -0.556 -3.333 -1.600
  gamma1,2,3 = 5.059 0.563 1.396
  kappa full 0.485, short relation -0.581
  level error/(hbar wc): full 1.8e-05, short 1.54
GaAs: a = 5.64 angstrom, 229 plane waves
  lowest G2',G12',G15,G25 above top (eV): 1.42 8.69 4.44 26.85
  F,G,H1,H2 = -12.738 -0.835 -3.192 -0.0292
  gamma1,2,3 from curvature = 5.950 1.864 2.511
  kappa full 1.1235, relation 1.1040, gap 0.0195
  field test: 28 remote orbitals, error/(hbar wc) 8.0e-05
  cutoff 35->24: change of kappa 0.0007, of H2 0.00009
  spin-orbit 0.30, 0.20 eV (rough): gammas 6.350 2.002 2.702
    kappa 1.1970, relation 1.2534, q 0.0338
  rough measured gammas 7 2.1 2.9 -> kappa 1.30 +- 0.10; rough measured 1.2
  10 T: heavy-hole splitting 4.51 meV, light-hole mixing 0.012 meV
Ge: a = 5.66 angstrom, 229 plane waves
  lowest G2',G12',G15,G25 above top (eV): 1.22 8.13 3.49 26.08
  F,G,H1,H2 = -16.408 -0.898 -3.958 -0.0402
  gamma1,2,3 from curvature = 7.734 2.368 3.238
  kappa full 1.5985, relation 1.5717, gap 0.0268
  field test: 28 remote orbitals, error/(hbar wc) 1.4e-04
  cutoff 35->24: change of kappa 0.0004, of H2 0.00011
  spin-orbit 0.30, 0.20 eV (rough): gammas 8.336 2.568 3.527
    kappa 1.6976, relation 1.7932, q 0.0545
  rough measured gammas 13 4.2 5.7 -> kappa 3.50 +- 0.25; rough measured 3.4
  10 T: heavy-hole splitting 12.16 meV, light-hole mixing 0.045 meV
Si: a = 5.43 angstrom, 229 plane waves
  lowest G2',G12',G15,G25 above top (eV): 3.89 7.96 3.42 27.46
  F,G,H1,H2 = -5.529 -0.883 -4.518 -0.0397
  gamma1,2,3 from curvature = 4.471 0.456 1.521
  kappa full -0.3054, relation -0.3319, gap 0.0264
  field test: 28 remote orbitals, error/(hbar wc) 1.5e-05
  cutoff 35->24: change of kappa -0.0003, of H2 0.00021
  spin-orbit 0.04, 0.04 eV (rough): gammas 4.496 0.451 1.532
    kappa -0.3321, relation -0.3319, q 0.0118
  rough measured gammas 4.3 0.34 1.4 -> kappa -0.47 +- 0.07
  10 T: heavy-hole splitting -1.64 meV, light-hole mixing 0.005 meV
thermal energy at 4 K: 0.345 meV
```
